# Power and Efficiency of a Thermoradiative Diode at 500 K: a program that tests the result

```python
# Result under test: an ideal thermoradiative diode (hot, T_HOT) facing a
# black sink (T_COLD) delivers P = u*(N_hot - N_cold) at voltage V = -u/q.
# The joint maximum over gap and voltage obeys gap = u*T_COLD/(T_HOT-T_COLD)
# and lies at a gap of order k*T_COLD; efficiency stays below Carnot.
# N: photon flux above the gap, Phi: energy flux above the gap,
# u: minus the photon chemical potential. Internal energies are in joule.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar
from mpmath import polylog

k, h, c, q = const.k, const.h, const.c, const.e
T_HOT, T_COLD = 500.0, 300.0
KH, KC = k * T_HOT, k * T_COLD
MEV = 1e-3 * q
PREFACTOR = 2 * np.pi / (h**3 * c**2)
CARNOT = 1 - T_COLD / T_HOT
ORDERS = np.arange(1, 2001, dtype=float)


def moment_quad(p, a, v):
    """Integral of y^p/(exp(y+v)-1) from a upward, by quadrature."""
    return quad(lambda y: y**p / np.expm1(y + v), a, a + 50,
                epsabs=0, epsrel=1e-10, limit=200)[0]


def moment_series(p, a, v):
    """The same integral from the expansion of the Bose factor."""
    n = ORDERS
    if p == 2:
        poly = a**2 / n + 2 * a / n**2 + 2 / n**3
    else:
        poly = a**3 / n + 3 * a**2 / n**2 + 6 * a / n**3 + 6 / n**4
    return float(np.sum(np.exp(-n * (a + v)) * poly))


def flux(p, gap, T, u, moment=moment_series):
    """p=2: photons per m^2 s; p=3: energy flux in W/m^2."""
    return PREFACTOR * (k * T)**(p + 1) * moment(p, gap / (k*T), u / (k*T))


def net(p, gap, u, moment=moment_series):
    return flux(p, gap, T_HOT, u, moment) - flux(p, gap, T_COLD, 0, moment)


def power(gap, u, moment=moment_series):
    return u * net(2, gap, u, moment)


def efficiency(gap, u):
    work = power(gap, u)
    return work / (work + net(3, gap, u))


def open_circuit(gap):
    top = gap * (T_HOT / T_COLD - 1) + 5 * KH
    return brentq(lambda s: net(2, gap, s * KH), 0, top / KH) * KH


def best_u(gap, target):
    top = open_circuit(gap) / KH
    res = minimize_scalar(lambda s: -target(gap, s * KH), bounds=(0, top),
                          method="bounded", options={"xatol": 1e-9})
    return res.x * KH


# Closed series against quadrature, and prefactor against Stefan-Boltzmann
for p in (2, 3):
    for a, v in ((0.5, 0.3), (1.5, 0.0), (7.0, 1.0)):
        assert abs(moment_series(p, a, v) / moment_quad(p, a, v) - 1) < 1e-8
black = flux(3, 0.0, T_HOT, 0.0, moment_quad)
assert abs(black / (const.Stefan_Boltzmann * T_HOT**4) - 1) < 1e-7


# Joint optimum by a free two-parameter search on the quadrature power
def negative_power(par):
    if min(par) <= 0:
        return 0.0
    return -power(par[0] * MEV, par[1] * MEV, moment_quad)


search = minimize(negative_power, [100.0, 20.0], method="Nelder-Mead",
                  options={"xatol": 1e-5, "fatol": 1e-9, "maxiter": 600})
assert search.success


# Optimum along the derived line; w = gap/(k T_cold), tau = T_cold/T_hot
def line_power(w, tau):
    v = w * (1 - tau)
    return v * (moment_series(2, w * tau, v)
                - tau**3 * moment_series(2, w, 0.0))


def best_w(tau):
    return minimize_scalar(lambda w: -line_power(w, tau) / (1 - tau)**2,
                           bounds=(0.05, 8), method="bounded",
                           options={"xatol": 1e-9}).x


w_star = best_w(T_COLD / T_HOT)
gap_star = w_star * KC
u_star = gap_star * (T_HOT / T_COLD - 1)
p_star = power(gap_star, u_star)
assert abs(search.x[0] - gap_star / MEV) < 0.01
assert abs(search.x[1] - u_star / MEV) < 0.01
assert abs(-search.fun / p_star - 1) < 1e-7

# Only one maximum along the line
curve = np.array([line_power(w, 0.6) for w in np.linspace(0.05, 12, 240)])
assert np.sum(np.diff(np.sign(np.diff(curve))) != 0) == 1

# Stationarity in voltage, with the response integral done by quadrature
v_star = u_star / KH
response = quad(lambda y: y**2 / (4 * np.sinh((y + v_star) / 2)**2),
                gap_star / KH, gap_star / KH + 50, epsrel=1e-10)[0]
rhs = v_star * PREFACTOR * KH**3 * response
assert abs(net(2, gap_star, u_star) / rhs - 1) < 1e-5

# Balance voltage of a single photon energy gives the Carnot fraction
for E in (30 * MEV, 120 * MEV):
    root = brentq(lambda s: 1 / np.expm1((E + s * KH) / KH)
                  - 1 / np.expm1(E / KC), 0, 20, xtol=1e-13) * KH
    assert abs(root / (E + root) - CARNOT) < 1e-8

# Carnot bound on a grid of working points
for gap_mev in (0, 10, 40, 100, 200, 400):
    u_oc = open_circuit(gap_mev * MEV)
    for fraction in np.linspace(0.02, 0.98, 25):
        eta = efficiency(gap_mev * MEV, fraction * u_oc)
        assert 0 < eta < CARNOT

# Temperature-ratio scan and its two limits
ratios = (0.001, 0.3, 0.6, 0.9, 0.999)
scan = [best_w(t) for t in ratios]
for t, w in zip(ratios, scan):
    assert 0.5 < w < 2.5 and w * (1 - t) < 1
w_low = brentq(lambda w: float(polylog(3, np.exp(-w))
                               - w * polylog(2, np.exp(-w))), 0.3, 2)


def mean_above(w):
    def part(p):
        return quad(lambda y: y**p / (4 * np.sinh(y / 2)**2), w, w + 50)[0]
    return part(3) / part(2)


w_high = brentq(lambda w: 2 * w - mean_above(w), 0.3, 4)
assert abs(scan[0] - w_low) < 0.01 and abs(scan[-1] - w_high) < 0.01

# Wide-gap law
wide = 500 * MEV
x = wide / KH
u_wide = best_u(wide, power)
p_wide = power(wide, u_wide, moment_quad)
law = PREFACTOR * KH**4 * np.exp(-1 - x) * (x**2 + 2 * x + 2)
assert abs(p_wide / law - 1) < 0.005 and abs(u_wide / KH - 1) < 0.005

# Black heat leak below the gap, from definition and by subtraction
leak = const.Stefan_Boltzmann * (T_HOT**4 - T_COLD**4) - net(3, gap_star, 0)
direct = PREFACTOR * sum(
    s * (k * T)**4 * quad(lambda y: y**3 / np.expm1(y), 0,
                          gap_star / (k * T))[0]
    for s, T in ((1, T_HOT), (-1, T_COLD)))
assert abs(leak / direct - 1) < 1e-5

radiated = net(3, gap_star, u_star)
heat = p_star + radiated
half_gap = brentq(lambda g: power(g * MEV, best_u(g * MEV, power))
                  / p_star - 0.5, gap_star / MEV, 300) * MEV

print(f"Hot diode {T_HOT:.0f} K, sink {T_COLD:.0f} K")
print(f"k*T_hot = {KH/MEV:.3f} meV, k*T_cold = {KC/MEV:.3f} meV")
print(f"Carnot efficiency = {100*CARNOT:.2f} %")
print(f"Power scale 2 pi (k T_hot)^4/(h^3 c^2) = "
      f"{PREFACTOR*KH**4:.2f} W/m^2")
print(f"Black-body emission at T_hot = {black:.1f} W/m^2")
print("Joint optimum over gap and voltage:")
print(f"  gap = {gap_star/MEV:.2f} meV")
print(f"  gap/(k T_hot) = {gap_star/KH:.4f}, gap/(k T_cold) = {w_star:.4f}")
print(f"  upper bound on best gap = {KC/CARNOT/MEV:.2f} meV")
print(f"  voltage = {-u_star/MEV:.2f} mV, u/(k T_hot) = {v_star:.4f}")
print(f"  open-circuit voltage = {-open_circuit(gap_star)/MEV:.2f} mV")
print(f"  emitted photon flux = {flux(2,gap_star,T_HOT,u_star):.4e} /(m^2 s)")
print(f"  absorbed photon flux = {flux(2,gap_star,T_COLD,0):.4e} /(m^2 s)")
print(f"  net photon flux = {net(2,gap_star,u_star):.4e} /(m^2 s)")
print(f"  current density = {q*net(2,gap_star,u_star):.1f} A/m^2")
print(f"  power density = {p_star:.2f} W/m^2 = {p_star/10:.3f} mW/cm^2")
print(f"  net radiated energy flux = {radiated:.2f} W/m^2")
print(f"  heat drawn = {heat:.2f} W/m^2")
print(f"  mean energy per net photon = "
      f"{radiated/net(2,gap_star,u_star)/MEV:.2f} meV")
print(f"  efficiency = {100*p_star/heat:.2f} %")
print(f"  black sub-gap leak = {leak:.2f} W/m^2")
print(f"  efficiency with that leak = {100*p_star/(heat+leak):.2f} %")
print(f"Free search: gap {search.x[0]:.2f} meV, u {search.x[1]:.2f} meV, "
      f"P {-search.fun:.2f} W/m^2")
print("Voltage sweep at the best gap:")
for mv in (5, 15, 25, 35, 45):
    print(f"  V = {-mv} mV: P = {power(gap_star, mv*MEV):.2f} W/m^2, "
          f"efficiency = {100*efficiency(gap_star, mv*MEV):.2f} %")
print("Fixed gap: voltage, power, efficiency at max power; top efficiency")
for g in (0, 20, 50, 100, 200, 300):
    u_g = best_u(g * MEV, power)
    assert u_g < KH and power(g * MEV, u_g) < p_star
    top_eta = efficiency(g * MEV, best_u(g * MEV, efficiency))
    print(f"  {g} meV: {-u_g/MEV:.2f} mV, {power(g*MEV, u_g):.2f} W/m^2, "
          f"{100*efficiency(g*MEV, u_g):.2f} %; {100*top_eta:.2f} %")
print(f"Power halves at gap = {half_gap/MEV:.2f} meV "
      f"= {half_gap/KH:.3f} k T_hot")
print("Best gap/(k T_cold) against T_cold/T_hot:")
for t, w in zip(ratios, scan):
    print(f"  ratio {t}: {w:.4f}")
print(f"  limits: ratio to 0: {w_low:.4f}, ratio to 1: {w_high:.4f}")
print(f"Gap 500 meV: P = {p_wide:.5f} W/m^2, wide-gap law {law:.5f} W/m^2")
print("every check passed")
```

It prints:

```
Hot diode 500 K, sink 300 K
k*T_hot = 43.087 meV, k*T_cold = 25.852 meV
Carnot efficiency = 40.00 %
Power scale 2 pi (k T_hot)^4/(h^3 c^2) = 545.74 W/m^2
Black-body emission at T_hot = 3544.0 W/m^2
Joint optimum over gap and voltage:
  gap = 39.75 meV
  gap/(k T_hot) = 0.9225, gap/(k T_cold) = 1.5375
  upper bound on best gap = 64.63 meV
  voltage = -26.50 mV, u/(k T_hot) = 0.6150
  open-circuit voltage = -70.53 mV
  emitted photon flux = 8.4450e+22 /(m^2 s)
  absorbed photon flux = 2.9275e+22 /(m^2 s)
  net photon flux = 5.5175e+22 /(m^2 s)
  current density = 8840.0 A/m^2
  power density = 234.25 W/m^2 = 23.425 mW/cm^2
  net radiated energy flux = 1389.23 W/m^2
  heat drawn = 1623.48 W/m^2
  mean energy per net photon = 157.15 meV
  efficiency = 14.43 %
  black sub-gap leak = 53.29 W/m^2
  efficiency with that leak = 13.97 %
Free search: gap 39.75 meV, u 26.50 meV, P 234.25 W/m^2
Voltage sweep at the best gap:
  V = -5 mV: P = 92.90 W/m^2, efficiency = 3.41 %
  V = -15 mV: P = 199.95 W/m^2, efficiency = 9.23 %
  V = -25 mV: P = 233.75 W/m^2, efficiency = 13.84 %
  V = -35 mV: P = 220.37 W/m^2, efficiency = 17.25 %
  V = -45 mV: P = 177.00 W/m^2, efficiency = 19.18 %
Fixed gap: voltage, power, efficiency at max power; top efficiency
  0 meV: -23.12 mV, 221.33 W/m^2, 12.60 %; 15.57 %
  20 meV: -24.26 mV, 229.20 W/m^2, 13.37 %; 16.99 %
  50 meV: -27.78 mV, 232.69 W/m^2, 14.87 %; 20.63 %
  100 meV: -33.72 mV, 186.24 W/m^2, 15.60 %; 25.92 %
  200 meV: -40.49 mV, 59.78 W/m^2, 13.37 %; 31.70 %
  300 meV: -42.48 mV, 12.07 W/m^2, 10.68 %; 34.31 %
Power halves at gap = 148.42 meV = 3.445 k T_hot
Best gap/(k T_cold) against T_cold/T_hot:
  ratio 0.001: 0.9440
  ratio 0.3: 1.2670
  ratio 0.6: 1.5375
  ratio 0.9: 1.7059
  ratio 0.999: 1.7454
  limits: ratio to 0: 0.9431, ratio to 1: 1.7458
Gap 500 meV: P = 0.29268 W/m^2, wide-gap law 0.29288 W/m^2
every check passed
```
